How many silanols does a dose of dichlorodimethylsilane remove from a damaged low-k film? Much of the answer's form is fixed before any rate is known. One molecule can change the silanol number only by an integer. Distances, rates and temperature may decide which of the allowed integers occurs, but they do not set the allowed values. The molecule brings two Si-Cl ends. Once all chlorine has reacted, each end has either consumed a silanol, which counts as \(-1\), or been turned into a silanol by water, which counts as \(+1\). The sum of two such terms is even. For a molecule held by at least one bond to the surface it is \(-2\) or \(0\), and the value \(-1\) is excluded.

Dimensional analysis then fixes the form of the average. Let \(R\) be the final number of silanols divided by the initial number. The available quantities are the silanol density \(\sigma\) on the pore wall, the largest distance \(r\) between two silanols that one molecule can bridge, the pore radius \(a\), the rate \(k_a\) at which a free silanol anchors a new molecule, the rate \(k_b\) at which an anchored molecule bridges to a free neighbour, and the dose time \(t\). Since \(R\) has no dimension,

\[
R=F\!\left(\sigma r^2,\ \frac{k_b}{k_a},\ \frac{r}{a},\ k_a t\right).
\]

The repair therefore depends on how many neighbours a silanol has within reach, and on whether bridging is faster than the arrival of another molecule.

## The belief and its appeal

The belief is that dichlorodimethylsilane repairs plasma damage by replacing silanols with methyl-bearing groups, so that every molecule bound to the surface means at least one silanol fewer. There is a sound basis for it. Plasma radicals strip methyl groups from an organosilicate film, and silanols form where those groups were. Silanols are polar and bind water, which raises the dielectric constant. The reagent does react with them:

\[
\mathrm{SiOH}+\mathrm{Me_2SiCl_2}\rightarrow \mathrm{SiOSiMe_2Cl}+\mathrm{HCl}.
\]

Here Me is a methyl group, and the surface silicon's other bonds are not written. A silanol has disappeared and two methyl groups have arrived. If the count is made at this moment, the belief looks confirmed.

The product still carries a Si-Cl bond, however. If another silanol lies within reach, the molecule can bridge:

\[
\mathrm{SiOSiMe_2Cl}+\mathrm{SiOH}\rightarrow \mathrm{SiOSiMe_2OSi}+\mathrm{HCl}.
\]

If none is used, the bond remains until water arrives:

\[
\mathrm{SiOSiMe_2Cl}+\mathrm{H_2O}\rightarrow \mathrm{SiOSiMe_2OH}+\mathrm{HCl}.
\]

The new silanol sits on the added silicon atom instead of the original one. The surface has gained two methyl groups, which may well make it less attractive to water, but its silanol number is what it was before the dose.

## The count

Let \(N_0\) be the initial number of silanols, \(B\) the number of molecules that bridge two of them, \(M\) the number anchored to one, and \(U\) the number of silanols left untouched. Every original silanol belongs to one of these groups, and a bridge uses two:

\[
N_0=2B+M+U .
\]

Immediately after the dose, before any moisture is admitted, the silanol count is

\[
N_{\text{dose}}=U=N_0-2B-M .
\]

Hydrolysis turns each of the \(M\) remaining Si-Cl bonds into one silanol. If it is complete,

\[
N_{\text{final}}=U+M=(N_0-2B-M)+M=N_0-2B .
\]

The \(M\) cancels: singly anchored molecules contribute nothing to the final balance. If only a fraction \(\eta\) of the Si-Cl bonds has hydrolysed, the count is \(U+\eta M\), which rises from the first value to the second as moisture enters.

The same result follows from hydrogen, without counting sites. Each bound molecule eventually releases both its chlorine atoms as HCl, which carries away \(2(B+M)\) hydrogen atoms. Hydrolysis consumes \(M\) water molecules and so supplies \(2M\) hydrogen atoms. The methyl hydrogens do not take part. The hydrogen left in silanols is therefore

\[
N_0+2M-2(B+M)=N_0-2B .
\]

The rule extends to a chlorosilane with \(f\) Si-Cl bonds that forms \(b\) siloxane bonds to the surface. It consumes \(b\) silanols, and its \(f-b\) unused ends become silanols, so its net effect is

\[
\Delta N=-b+(f-b)=f-2b .
\]

A molecule held by one bond changes the count by \(-1\) for \(f=1\), by \(0\) for \(f=2\), and by \(+1\) for \(f=3\). An analogy with trimethylchlorosilane, which has \(f=1\), would therefore mislead: that reagent has no second end to hydrolyse.

These statements assume that the Si-Cl bonds left after the dose react only with water, that this hydrolysis is complete, and that no condensation between silanols follows. Condensation,

\[
2\,\mathrm{SiOH}\rightarrow \mathrm{SiOSi}+\mathrm{H_2O},
\]

removes two silanols per event. After \(C\) such events the count is \(N_0-2B-2C\). A singly anchored molecule can therefore take part in a later reduction, but its anchoring alone does not provide one.

## How many silanols have a partner

The number of bridges depends on geometry. Take silanols placed independently at random on the wall of a spherical pore. The neighbours within a straight-line distance \(r\) of a given silanol lie on a spherical cap. If the cap's edge is at polar angle \(\theta\), the chord from its centre to its edge is \(r=2a\sin(\theta/2)\), and its area is

\[
A=2\pi a^2(1-\cos\theta)=4\pi a^2\sin^2(\theta/2)=\pi r^2 .
\]

The second equality uses \(1-\cos\theta=2\sin^2(\theta/2)\). The pore radius has cancelled, provided \(r\le 2a\). Curvature does not change the mean number of neighbours within reach, which is

\[
x=\sigma\pi r^2 .
\]

To find the chance of having none, divide the cap into \(m\) small cells. Each is empty with probability \(1-x/m\), and independent placement lets these probabilities multiply:

\[
P_0=\lim_{m\to\infty}\left(1-\frac{x}{m}\right)^m=e^{-x}.
\]

An isolated silanol is either left untouched or anchors one molecule that cannot bridge. Both routes end with one silanol. On average, therefore,

\[
R\ge e^{-x}.
\]

This is a lower bound within the model of random placement without condensation. It holds for any rates and any length of dose.

## The competition for the second silanol

Having a partner is not enough. While an anchored molecule waits to bridge, a second molecule from the gas may anchor to the partner. The two silanols then carry one Si-Cl bond each, and hydrolysis returns both.

Consider an isolated pair after the first anchoring. The remaining silanol is lost by bridging at rate \(k_b\) or by capping at rate \(k_a\), so it survives for a time \(\tau\) with probability \(e^{-(k_a+k_b)\tau}\). In a saturating dose, the probability that bridging comes first is

\[
w=\int_0^\infty k_b\,e^{-(k_a+k_b)\tau}\,d\tau=\frac{k_b}{k_a+k_b}.
\]

Two limits can now be worked out. The first is a dilute surface, \(x\ll1\). A silanol has a neighbour with probability \(1-e^{-x}\approx x\), and larger groups matter at higher order in \(x\). A fraction \(w\) of the paired silanols is removed, so

\[
1-R\approx wx .
\]

The second is slow bridging, \(k_b\ll k_a\), where \(x\) need not be small. To lowest order the silanols anchor independently, each at rate \(k_a\). Once one member of a close pair has anchored, the other stays free for a mean time \(1/k_a\), during which a bridge forms with probability about \(k_b/k_a\). There are on average \(N_0x/2\) close pairs, since \(N_0x\) counts each pair twice. Thus \(B\approx (N_0x/2)(k_b/k_a)\), and because each bridge removes two silanols,

\[
1-R=\frac{2B}{N_0}\approx x\,\frac{k_b}{k_a}.
\]

This requires \(xk_b/k_a\) to be small as well. The two limits agree where they overlap, because \(w\approx k_b/k_a\) for slow bridging.

Fast bridging does not bring \(R\) down to \(e^{-x}\) in general. Three silanols that are all within reach of one another can host one bridge, and the third is left over. Any group with an odd number of members leaves at least one silanol, even though none of its members is isolated.

## A film with numbers

Take a model of a plasma-damaged porous organosilicate with pore radius \(a=1\) nm, porosity \(P=0.30\) and silanol density \(\sigma=1\) nm\(^{-2}\). For separate spherical pores, the wall area per film volume is the number of pores per volume times the area of each:

\[
\frac{P}{4\pi a^3/3}\,4\pi a^2=\frac{3P}{a}=0.90\ \text{nm}^{-1}.
\]

Multiplying by \(\sigma\) gives 0.90 silanols per nm\(^3\), or \(9.0\times10^{20}\) cm\(^{-3}\).

The bridging reach is set to 0.40 nm. A single dimethylsilyl unit with tetrahedral angle and an Si-O length of 0.163 nm spans 0.266 nm between its two oxygen atoms; the larger reach requires the two surface oxygen atoms to close in by about 0.13 nm, which presumes a flexible framework, and it is a choice of the model. Then

\[
x=1\times\pi\times0.40^2=0.503,\qquad e^{-x}=0.605 .
\]

About 60% of the silanols have no partner, whatever the rates. This figure is sensitive to the reach: with the rigid span of 0.266 nm, \(x=0.222\) and the bound becomes \(R\ge0.80\). Let \(k_b/k_a=10\), so that an isolated pair is bridged with probability \(w=10/11=0.91\).

The surface is too crowded for the dilute formula, which would give \(wx=0.457\) for the removed fraction. The reactions were therefore followed one by one in a stochastic simulation of 2000 pores containing 25,343 silanols. A saturating dose produced 4220 bridging and 16,903 singly anchored molecules. The site balance closes:

\[
2\times4220+16\,903=25\,343 .
\]

Directly after the dose no silanol is left, and the repair appears complete. After hydrolysis 16,903 are present, so

\[
R=\frac{16\,903}{25\,343}=0.667,
\]

with a statistical standard error of 0.004. The true removal is 33%, where the count before hydrolysis suggested 100%. Per film volume, the silanol density falls from \(9.0\times10^{20}\) to \(6.0\times10^{20}\) cm\(^{-3}\).

If bridging is switched off on the same pores, the count again falls to zero after the dose, and hydrolysis returns it to exactly its initial value. This is the case that refutes the belief most directly: every silanol has reacted, and none has been removed.

## Rates, pressure and the two limits

With the pores, reach and saturating dose held fixed, the simulation gives:

| \(k_b/k_a\) | \(R\) |
|---|---|
| 0.1 | 0.956 |
| 1 | 0.799 |
| 10 | 0.667 |
| 1000 | 0.642 |

At \(k_b/k_a=0.1\) the slow-bridging formula predicts a removed fraction of \(0.503\times0.1=0.050\); the simulation gives 0.044. The formula is about 15% too high relative to the simulation, a reasonable error for a leading-order result whose expansion parameter is 0.1. At the other end, \(R=0.642\) remains above the isolated fraction of 0.605, mostly because of odd groups; even groups that are paired in an unfavourable order add a smaller share.

The dilute formula was tested separately at \(\sigma=0.1\) nm\(^{-2}\) and \(k_b/k_a=1\). It predicts a removed fraction of 0.0251, and the simulation gives \(0.0253\pm0.0012\), where the uncertainty is one standard error.

The table has a consequence for processing. Suppose \(k_a\) is proportional to reagent pressure while \(k_b\), a reaction between groups already on the wall, does not depend on it. Raising the pressure tenfold from the main case then changes \(k_b/k_a\) from 10 to 1 and raises the final silanol fraction from 0.667 to 0.799. The surface saturates sooner but is repaired less. Under the same assumptions, small pulses separated by purges long enough for bridging to finish would approach the fast-bridging result. The possible gain is limited: from the main case, \(R\) would fall only to about 0.64, because most of the remaining silanols have no partner within reach. All of this holds for point-like molecules. If a bound group blocks anchoring over a distance larger than the bridging reach, as in the 0.50 nm case treated below, the partner cannot be capped and the competition disappears: \(R\) then stays near 0.66 for every ratio in the table, and pressure hardly affects it.

## Seeing the difference before moisture arrives

The HCl released during the dose distinguishes the two kinds of attachment. Each siloxane bond releases one HCl molecule, so the dose releases \(2B+M\) of them, while \(B+M\) reagent molecules are bound. Let \(h\) be the ratio:

\[
h=\frac{2B+M}{B+M},\qquad 2-h=\frac{2B+2M-2B-M}{B+M}=\frac{M}{B+M}.
\]

Dividing the second expression by the first gives

\[
\frac{2-h}{h}=\frac{M}{2B+M}=R .
\]

The last equality uses \(U=0\), so it needs a saturating dose that leaves no free silanol. In the example \(h=25\,343/21\,123=1.20\), and \((2-1.20)/1.20=0.67\), as found by the count. A value of \(h=1\) means that nothing has bridged and that all the silanols will return; \(h=2\) means that all have been removed. If steric blocking leaves silanols that no dose can reach, then \(U>0\) and \(R=(U+M)/(2B+M+U)\) exceeds \(M/(2B+M)\), so the formula overstates the repair; with the 0.50 nm blocking distance used below it gives about 0.61 in place of 0.66. The method also requires that the measured HCl come from surface silanols. Reagent that reacts with residual water releases HCl too, and would make the repair look better than it is.

A short dose has to be read differently. For \(k_at=1\) in the main case, the silanol fraction is 0.286 when the dose stops and 0.714 after hydrolysis, if water follows at once and leaves no time for further bridging. The apparent removal is 71%, the lasting removal 29%. Here some silanols are still free at the end of the dose, and the formula for \(R\) in terms of \(h\) does not apply.

## Other reagents

The role of the number of Si-Cl bonds can be isolated by keeping the pores and rate parameters fixed and changing \(f\). This is a comparison of counting rules, since real reagents also differ in reactivity and size. With no steric blocking, \(f=1\) gives \(R=0\), because every silanol is capped by a group with no unused end. For \(f=3\) the result is \(R=1.44\): the treated surface ends with 44% more silanols than it began with, unless they condense.

The perfect score for \(f=1\) does not survive finite molecular size. If anchoring is forbidden within 0.50 nm of a silanol that has already reacted, \(R\) becomes 0.29, because blocked silanols are never reached. For \(f=2\) the same restriction gives 0.660, close to the unrestricted 0.667. Two effects oppose each other here. The blocking distance exceeds the bridging reach, so the partner of an anchored molecule can no longer be capped, which favours bridging. But two neighbouring silanols that both lie within 0.50 nm of reacted ones can no longer anchor a molecule, and the bridge between them is lost. The net result is small for these parameters but not for others: at \(k_b/k_a=1\) the same blocking gives about 0.66, against 0.799 without it.

## What a real film changes

Nanometre pores, a porosity of some tens of percent and a silanol density of order one per nm\(^2\) are rough values for a damaged porous low-k film. Fully hydroxylated silica carries more, roughly five per nm\(^2\), and there partners would be more plentiful. The ratio \(k_b/k_a\) is not taken from a measurement and depends on the process. The assumption most clearly broken is that silanols are independent points, which lets two of them lie unphysically close and be counted as an easily bridged pair. Requiring a separation of at least 0.25 nm, at the same mean density, raises \(R\) from 0.667 to 0.757. Real damage may also be clustered, which would change the number of partners in a way this model does not describe. Two silanols on the same silicon atom are a special case: bridging them would close a strained four-membered ring, so their closeness should not be taken as a sign of easy removal.

Condensation acts in the opposite direction, and in this example it is the larger correction. If silanols left after hydrolysis are paired at random until no two remain with sites within 0.65 nm of each other, \(R\) drops from 0.667 to 0.379. The longer reach represents the two added dimethylsilyl units, which span at most \(2\times0.266=0.53\) nm when rigid, plus an allowance for flexibility; a reach of 0.55 nm would give about 0.48 instead. This figure describes condensation carried to completion within that reach; how far a given anneal proceeds is a separate question. It also shows where the credit belongs. The additional removal comes from a reaction between two silanols after hydrolysis. In this example both sit on singly anchored molecules, many of which had no partner within the shorter bridging reach. It is the condensation that removes these silanols; the anchoring alone did not.

None of these numbers is a dielectric constant. That would require the water held per silanol, the effect of the added methyl groups on water uptake, and the loss of pore volume to the grafted molecules. A film may therefore improve electrically even where its silanol number does not change. What cannot be inferred from the disappearance of silanols during the dose is that they have been removed: some of them may be stored as Si-Cl, and for each bond stored, water returns one silanol. The values for the main cases are collected in the numerical output below.

## Calculated quantities

```
pore radius: 1.00 nm
porosity: 0.30
initial silanol density: 1.00 nm^-2
initial silanols per film volume: 9.00e+20 cm^-3
rigid O-O span (Si-O 0.163 nm, tetrahedral): 0.266 nm
bridging reach: 0.40 nm
kb/ka in main case: 10
pores sampled: 2000
silanols sampled N0: 25343
x = sigma*pi*reach^2: 0.5027
isolated fraction, formula: 0.6049
isolated fraction, sampled: 0.6004
pair bridging probability w: 0.9091
main case, bridging molecules B: 4220
main case, singly anchored molecules M: 16903
main case, silanols just after dose U: 0
main case, silanols after hydrolysis: 16903
main case, final fraction R: 0.6670
statistical standard error of R: 0.0039
main case, removed fraction: 0.3330
final silanols per film volume: 6.00e+20 cm^-3
HCl per bound molecule during dose h: 1.1998
R from HCl diagnostic: 0.6670
no-bridging control, silanol fraction after dose: 0.0000
no-bridging control, R after hydrolysis: 1.0000
R at kb/ka = 0.1: 0.9563
R at kb/ka = 1: 0.7988
R at kb/ka = 10: 0.6670
R at kb/ka = 1000: 0.6421
dilute test density: 0.10 nm^-2 (kb/ka = 1)
dilute removed fraction, simulation: 0.0253
dilute simulation standard error: 0.0012
dilute removed fraction, w*x: 0.0251
R for f = 1, no steric blocking: 0.0000
R for f = 3, same rate parameters: 1.4417
condensation reach: 0.65 nm
R after complete condensation within reach: 0.3788
steric blocking distance: 0.50 nm
R for f = 2 with steric blocking: 0.6599
R for f = 1 with steric blocking: 0.2875
minimum silanol separation tested: 0.25 nm
R with minimum separation: 0.7565
short dose ka*t: 1.00
short dose, silanol fraction before hydrolysis: 0.2858
short dose, R after hydrolysis: 0.7139
```
